# Work function of a metal slab from electron removal and Fermi level: a numerical check

```python
"""
Result under test: for a metal slab of cell area A whose removed electron is
placed on two charged sheets at fixed z = +-D,
    E(N-1) - E(N) = W + 1/(2 c A) + O(1/A^2),   W = V_vac - mu,
with mu the Kohn-Sham Fermi level of the neutral slab and V_vac the
electrostatic electron energy in the vacuum. c is the capacitance per area,
1/c = 2 pi (D - z0). An isolated disk instead has a charging energy pi/(4 R).

Model: jellium slab, LDA (Perdew-Wang correlation), Hartree atomic units.
sigma = electrons removed per area; energies e are per area. The sheets sit
at the ends of the grid, where the electrostatic energy is set to zero.
"""
import numpy as np
from scipy.linalg import eigh_tridiagonal
from scipy.integrate import quad
from scipy.special import ellipk
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
pi = np.pi
RS = 4.0
N_BULK = 3 / (4 * pi * RS**3)
K_FERMI = (3 * pi**2 * N_BULK) ** (1 / 3)


def lda(n):
    """xc energy per electron and xc potential, unpolarized."""
    n = np.maximum(n, 1e-30)
    rs = (3 / (4 * pi * n)) ** (1 / 3)
    ex = -0.75 * (3 * n / pi) ** (1 / 3)
    a, a1 = 0.0310907, 0.21370
    b1, b2, b3, b4 = 7.5957, 3.5876, 1.6382, 0.49294
    s = np.sqrt(rs)
    q = 2 * a * (b1 * s + b2 * rs + b3 * rs * s + b4 * rs**2)
    dq = 2 * a * (b1 / (2 * s) + b2 + 1.5 * b3 * s + 2 * b4 * rs)
    log = np.log1p(1 / q)
    ec = -2 * a * (1 + a1 * rs) * log
    dec = -2 * a * a1 * log + 2 * a * (1 + a1 * rs) * dq / (q * (q + 1))
    return ex + ec, 4 * ex / 3 + ec - rs * dec / 3


class Slab:
    def __init__(self, thickness, gap, h=0.1):
        self.h, self.L = h, thickness
        self.D = thickness / 2 + gap
        m = int(round(2 * self.D / h)) - 1
        x = h * np.arange(1, m + 1)
        self.z = x - self.D
        inside = np.clip((thickness / 2 - abs(self.z)) / h + 0.5, 0, 1)
        self.background = N_BULK * inside
        self.n_area = h * self.background.sum()
        # inverse of -d2/dz2 with zero values at both sheets
        self.green = h * np.minimum.outer(x, x) * (
            2 * self.D - np.maximum.outer(x, x)) / (2 * self.D)
        # Thomas-Fermi response at fixed electron number, to speed convergence
        k2 = 4 * K_FERMI / pi * inside
        response = np.diag(k2) - np.outer(k2, k2) / k2.sum()
        self.precond = np.linalg.inv(np.eye(m) + self.green @ response)
        self.v_start = -0.25 / (1 + np.exp(abs(self.z) - thickness / 2 - 0.5))

    def solve(self, sigma=0.0):
        """Self-consistent state with sigma electrons per area removed."""
        h, number = self.h, self.n_area - sigma
        v = self.v_start.copy()
        off = np.full(len(v) - 1, -0.5 / h**2)
        vs, fs = [], []
        for _ in range(150):
            eps, psi = eigh_tridiagonal(1 / h**2 + v, off, select="i",
                                        select_range=(0, 11))
            for occ in range(1, len(eps)):
                mu = (pi * number + eps[:occ].sum()) / occ
                if mu <= eps[occ]:
                    break
            n = (psi[:, :occ] ** 2 / h) @ ((mu - eps[:occ]) / pi)
            v_es = 4 * pi * self.green @ (n - self.background)
            exc, vxc = lda(n)
            residual = v_es + vxc - v
            if abs(residual).max() < 3e-10:
                break
            f = self.precond @ residual
            vs, fs = (vs + [v])[-8:], (fs + [f])[-8:]
            v_new = v + f
            if len(vs) > 1:
                dv = np.diff(np.array(vs), axis=0).T
                df = np.diff(np.array(fs), axis=0).T
                gamma = np.linalg.lstsq(df, f, rcond=1e-12)[0]
                v_new = v_new - (dv + df) @ gamma
            v = v_new
        assert abs(residual).max() < 3e-10, "self-consistency not reached"
        if sigma == 0.0:
            self.v_start = v.copy()
        bands = (mu**2 - eps[:occ] ** 2).sum() / (2 * pi)
        energy = (bands - h * (v @ n) + h * (n @ exc)
                  + 0.5 * h * ((n - self.background) @ v_es))
        return dict(e=energy, mu=mu, n=n, v_es=v_es, eps=eps, occ=occ)


def inverse_capacitance(slab, step=5e-5):
    """1/c from the Fermi level (sheet potential is zero), and both states."""
    plus, minus = slab.solve(step), slab.solve(-step)
    return -(plus["mu"] - minus["mu"]) / (2 * step), plus, minus


slab = Slab(24.0, 20.0)
neutral = slab.solve()
W = -neutral["mu"]
centre = len(slab.z) // 2
i_vac = np.argmin(abs(slab.z - (slab.L / 2 + 15)))
v_flat = neutral["v_es"][i_vac]
assert abs(v_flat) < 1e-5          # the vacuum level is flat and well defined

# Total-energy removal for growing area against the neutral Fermi level
areas = np.array([1000.0, 2000.0, 4000.0, 8000.0, 16000.0])
removal = []
for area in areas:
    charged = slab.solve(1 / area)
    assert charged["occ"] == neutral["occ"]      # no subband edge crossed
    removal.append(area * (charged["e"] - neutral["e"]))
removal = np.array(removal)
excess = removal - W
slope = np.log(excess[-1] / excess[-2]) / np.log(areas[-1] / areas[-2])
assert abs(slope + 1) < 0.01

inv_c, plus, minus = inverse_capacitance(slab)
remainder = excess - inv_c / (2 * areas)
ratio = remainder[2] / remainder[1]
assert 0.2 < ratio < 0.3           # remainder falls as 1/A^2
assert abs(remainder[-1]) < 1e-5

# Janak integral of the Fermi level against the total-energy difference
nodes, weights = np.polynomial.legendre.leggauss(4)
janak = sum(0.5 * w * -slab.solve(0.5 * (x + 1) / areas[0])["mu"]
            for x, w in zip(nodes, weights))
assert abs(janak - removal[0]) < 1e-6

# Adding an electron
area_add = areas[2]
added = slab.solve(-1 / area_add)
assert added["occ"] == neutral["occ"]
addition = area_add * (neutral["e"] - added["e"])
mean_energy = 0.5 * (removal[2] + addition)
assert abs(mean_energy - W) < 5e-5

# Effective plane z0: total energies against induced density and inner level
z0_energy = slab.D - area_add * (removal[2] - addition) / (2 * pi)
dn = plus["n"] - minus["n"]
centroid = (abs(slab.z) @ dn) / dn.sum()
inner = [s["mu"] - s["v_es"][centre] for s in (plus, minus)]
thickness_term = (inner[0] - inner[1]) / 1e-4 / (2 * pi)
z0_density = centroid + thickness_term
assert abs(z0_energy - z0_density) < 0.01

# Sheets moved outward by 10 bohr: W stays, 1/c grows by 2 pi * 10
far = Slab(24.0, 30.0)
W_far = -far.solve()["mu"]
inv_c_far = inverse_capacitance(far)[0]
assert abs(W_far - W) < 1e-4
assert abs(inv_c_far - inv_c - 2 * pi * 10) < 0.05

# Coarser grid and other thicknesses; the identity is tested at each thickness
W_coarse = -Slab(24.0, 20.0, h=0.2).solve()["mu"]
assert abs(W_coarse - W) < 1e-3
other = []
for thickness in (12.0, 36.0):
    s = Slab(thickness, 20.0)
    s0 = s.solve()
    a = 16000.0
    up, down = s.solve(1 / a), s.solve(-1 / a)
    from_energy = 0.5 * a * (up["e"] - down["e"])
    assert abs(from_energy + s0["mu"]) < 2e-5
    other.append((thickness, -s0["mu"], from_energy))


# Isolated disk, unit charge: potential from the ring sum must be pi/(2R)
def disk_potential(r, R):
    def ring(t):
        s = R * np.sin(t)
        return 4 * s * ellipk(4 * r * s / (r + s) ** 2) / (r + s)
    t0 = np.arcsin(r / R)
    total = (quad(ring, 0, t0, limit=200)[0]
             + quad(ring, t0, pi / 2, limit=200)[0])
    return total / (2 * pi * R)


R_test = 50.0
disk = [disk_potential(f * R_test, R_test) for f in (0.2, 0.5, 0.8)]
assert np.allclose(disk, pi / (2 * R_test), rtol=1e-5)
isolated = pi / (4 * np.sqrt(areas / pi))

print(f"density parameter r_s = {RS:.1f} bohr")
print(f"background density = {N_BULK:.6f} bohr^-3")
print(f"slab thickness = {slab.L:.1f} bohr, sheet position D = {slab.D:.1f} bohr")
print(f"grid step = {slab.h:.2f} bohr")
print(f"electrons per area, neutral = {slab.n_area:.6f} bohr^-2")
print(f"occupied subbands = {neutral['occ']}")
print(f"mu minus highest occupied subband edge = "
      f"{neutral['mu'] - neutral['eps'][neutral['occ'] - 1]:.5f} hartree")
print(f"next subband edge minus mu = "
      f"{neutral['eps'][neutral['occ']] - neutral['mu']:.5f} hartree")
print(f"electrostatic energy 15 bohr outside edge = {v_flat:.1e} hartree")
print(f"Fermi level, vacuum at zero = {neutral['mu']:.6f} hartree")
print(f"W = V_vac - mu = {W:.6f} hartree = {W * HARTREE_EV:.3f} eV")
print("area (bohr^2) | E(N-1)-E(N) | minus W | 1/(2cA) | remainder (hartree)")
for a, de, ex, rem in zip(areas, removal, excess, remainder):
    print(f"{a:7.0f} | {de:.6f} | {ex:.6f} | {inv_c / (2 * a):.6f} | {rem:.2e}")
print(f"log-log slope of excess, last two areas = {slope:.4f}")
print(f"remainder ratio, area 4000 to area 2000 = {ratio:.3f}")
print(f"Janak integral, area 1000 bohr^2 = {janak:.6f} hartree")
print(f"E(N)-E(N+1), area 4000 bohr^2 = {addition:.6f} hartree")
print(f"mean of removal and addition, same area = {mean_energy:.6f} hartree")
print(f"1/c = {inv_c:.3f} hartree bohr^2")
print(f"z0 from total energies = {z0_energy:.4f} bohr")
print(f"induced-charge centroid = {centroid:.4f} bohr")
print(f"finite-thickness term = {thickness_term:.4f} bohr")
print(f"z0 from density and inner level = {z0_density:.4f} bohr")
print(f"z0 minus background edge = {z0_energy - slab.L / 2:.4f} bohr")
print(f"sheets 10 bohr farther: W = {W_far:.6f} hartree")
print(f"sheets 10 bohr farther: 1/c = {inv_c_far:.3f} hartree bohr^2")
print(f"grid step 0.20 bohr: W = {W_coarse:.6f} hartree")
for thickness, w_ks, w_tot in other:
    print(f"thickness {thickness:.0f} bohr: W from mu = {w_ks:.6f}, "
          f"from energies = {w_tot:.6f} hartree")
print(f"disk R = {R_test:.0f} bohr, potential at r/R = 0.2, 0.5, 0.8: "
      + ", ".join(f"{p:.6f}" for p in disk) + " hartree")
print(f"disk formula pi/(2R) = {pi / (2 * R_test):.6f} hartree")
for a, term in zip(areas[::2], isolated[::2]):
    print(f"isolated disk, area {a:.0f} bohr^2: charging = {term:.6f} hartree")
print("verified")
```

Output:

```
density parameter r_s = 4.0 bohr
background density = 0.003730 bohr^-3
slab thickness = 24.0 bohr, sheet position D = 32.0 bohr
grid step = 0.10 bohr
electrons per area, neutral = 0.089525 bohr^-2
occupied subbands = 4
mu minus highest occupied subband edge = 0.02069 hartree
next subband edge minus mu = 0.02498 hartree
electrostatic energy 15 bohr outside edge = -6.4e-09 hartree
Fermi level, vacuum at zero = -0.108620 hartree
W = V_vac - mu = 0.108620 hartree = 2.956 eV
area (bohr^2) | E(N-1)-E(N) | minus W | 1/(2cA) | remainder (hartree)
   1000 | 0.168118 | 0.059498 | 0.058991 | 5.07e-04
   2000 | 0.138249 | 0.029629 | 0.029496 | 1.33e-04
   4000 | 0.123402 | 0.014782 | 0.014748 | 3.42e-05
   8000 | 0.116003 | 0.007383 | 0.007374 | 8.69e-06
  16000 | 0.112310 | 0.003689 | 0.003687 | 2.20e-06
log-log slope of excess, last two areas = -1.0008
remainder ratio, area 4000 to area 2000 = 0.257
Janak integral, area 1000 bohr^2 = 0.168118 hartree
E(N)-E(N+1), area 4000 bohr^2 = 0.093909 hartree
mean of removal and addition, same area = 0.108656 hartree
1/c = 117.982 hartree bohr^2
z0 from total energies = 13.2238 bohr
induced-charge centroid = 13.2568 bohr
finite-thickness term = -0.0343 bohr
z0 from density and inner level = 13.2226 bohr
z0 minus background edge = 1.2238 bohr
sheets 10 bohr farther: W = 0.108620 hartree
sheets 10 bohr farther: 1/c = 180.814 hartree bohr^2
grid step 0.20 bohr: W = 0.108574 hartree
thickness 12 bohr: W from mu = 0.109281, from energies = 0.109283 hartree
thickness 36 bohr: W from mu = 0.107495, from energies = 0.107497 hartree
disk R = 50 bohr, potential at r/R = 0.2, 0.5, 0.8: 0.031416, 0.031416, 0.031416 hartree
disk formula pi/(2R) = 0.031416 hartree
isolated disk, area 1000 bohr^2: charging = 0.044021 hartree
isolated disk, area 4000 bohr^2: charging = 0.022011 hartree
isolated disk, area 16000 bohr^2: charging = 0.011005 hartree
verified
```
